# Crossover Sizes and the Stability Window of an Intermediate Polar Phase: a numerical check

```python
"""
Result under test: three phases m, p, t have free energies per formula unit
    G_i(D) = g_i + s_i / D,   D = grain diameter,
with g_m < g_p < g_t and s_m > s_p > s_t.  The polar phase p is the lowest
phase at some size if and only if D_pt < D_mp, where D_ij is the size at
which G_i = G_j; its window is then D_pt < D < D_mp and contains D_mt.

Symbols: g_i     bulk free energy, meV per formula unit (f.u.)
         gamma_i surface energy, J/m^2
         omega   volume per formula unit, nm^3
         s_i     6 * omega * gamma_i for spheres, meV nm
         delta   largest lead of p over the better of m and t, meV per f.u.
"""
import numpy as np
from scipy.constants import e as charge
from scipy.optimize import brentq, linprog, minimize_scalar

MEV_PER_NM2 = 1e-18 / charge * 1e3      # 1 J/m^2 expressed in meV/nm^2
omega = 0.035
g = {"m": 0.0, "p": 40.0, "t": 120.0}
gamma_m, gamma_t = 1.5, 0.9
cases = {"A": 1.25, "B": 1.35}
sizes = np.arange(1.0, 20.0, 0.001)


def surface(gamma_p):
    return {"m": gamma_m, "p": gamma_p, "t": gamma_t}


def grain_energy(phase, D, gamma, penalty=0.0):
    """Energy per formula unit from the totals of one spherical grain."""
    units = np.pi * D**3 / 6 / omega
    area = np.pi * D**2
    bulk = g[phase] + (penalty if phase == "p" else 0.0)
    total = units * bulk + area * gamma[phase] * MEV_PER_NM2
    return total / units


def lead(D, gamma, penalty=0.0):
    """Energy by which p lies below the better of m and t."""
    best_other = np.minimum(grain_energy("m", D, gamma),
                            grain_energy("t", D, gamma))
    return best_other - grain_energy("p", D, gamma, penalty)


def crossovers(gv, sv):
    """Derived crossover sizes, order of input m, p, t."""
    return ((sv[0] - sv[1]) / (gv[1] - gv[0]),
            (sv[1] - sv[2]) / (gv[2] - gv[1]),
            (sv[0] - sv[2]) / (gv[2] - gv[0]))


def delta_formula(gv, sv):
    mixed = ((sv[1] - sv[2]) * gv[0] + (sv[0] - sv[1]) * gv[2])
    return mixed / (sv[0] - sv[2]) - gv[1]


def root_size(a, b, gamma):
    return brentq(lambda D: grain_energy(a, D, gamma)
                  - grain_energy(b, D, gamma), 0.5, 100.0, xtol=1e-12)


print("volume per formula unit = %.3f nm^3" % omega)
for phase in "mpt":
    print("bulk energy g_%s = %.1f meV/f.u." % (phase, g[phase]))
print("gamma_m = %.2f J/m^2, gamma_t = %.2f J/m^2" % (gamma_m, gamma_t))
print("1 J/m^2 = %.1f meV/nm^2" % MEV_PER_NM2)

gv = [g[k] for k in "mpt"]
for name, gamma_p in cases.items():
    gamma = surface(gamma_p)
    sv = [6 * omega * gamma[k] * MEV_PER_NM2 for k in "mpt"]
    D_mp, D_pt, D_mt = crossovers(gv, sv)
    delta = delta_formula(gv, sv)

    # crossover formulas against roots of the whole-grain energies
    r_mp = root_size("m", "p", gamma)
    r_pt = root_size("p", "t", gamma)
    r_mt = root_size("m", "t", gamma)
    assert np.allclose([D_mp, D_pt, D_mt], [r_mp, r_pt, r_mt], rtol=1e-9)

    # weighted mean and inverse-size width, with the numerical roots
    mean = ((gv[1] - gv[0]) * r_mp + (gv[2] - gv[1]) * r_pt) / (gv[2] - gv[0])
    assert abs(mean - r_mt) < 1e-8
    width_inv = delta * (1 / (sv[0] - sv[1]) + 1 / (sv[1] - sv[2]))
    assert abs(width_inv - (1 / r_pt - 1 / r_mp)) < 1e-9

    # largest lead and its place, by numerical maximization
    best = minimize_scalar(lambda D: -lead(D, gamma), bounds=(2.0, 20.0),
                           method="bounded", options={"xatol": 1e-9})
    assert abs(-best.fun - delta) < 1e-4 and abs(best.x - D_mt) < 1e-4

    # window by scanning sizes (tolerance: two grid steps)
    energies = np.array([grain_energy(k, sizes, gamma) for k in "mpt"])
    lowest = np.argmin(energies, axis=0)
    if D_pt < D_mp:
        inside = sizes[lowest == 1]
        assert abs(inside[0] - D_pt) < 0.002
        assert abs(inside[-1] - D_mp) < 0.002
        assert np.all(lowest[sizes < D_pt - 0.002] == 2)
        assert np.all(lowest[sizes > D_mp + 0.002] == 0)
    else:
        assert not np.any(lowest == 1)

    # a uniform shift of p closes or opens the window at delta
    assert np.any(lead(sizes, gamma, delta - 0.2) > 0)
    assert not np.any(lead(sizes, gamma, delta + 0.2) > 0)

    print("--- case %s: gamma_p = %.2f J/m^2" % (name, gamma_p))
    print("s_m, s_p, s_t = %.1f, %.1f, %.1f meV nm" % tuple(sv))
    print("D_mp = %.2f nm" % D_mp)
    print("D_mt = %.2f nm" % D_mt)
    print("D_pt = %.2f nm" % D_pt)
    print("delta = %.2f meV/f.u." % delta)
    print("1/D_pt - 1/D_mp = %.4f 1/nm" % width_inv)
    print("polar phase lowest at some scanned size:", bool(np.any(lowest == 1)))
    if D_pt < D_mp:
        print("window width D_mp - D_pt = %.2f nm" % (D_mp - D_pt))
        for D in (12.0, 7.0, 4.0):
            vals = tuple(grain_energy(k, D, gamma) for k in "mpt")
            print("D = %.1f nm: G_m, G_p, G_t = %.1f, %.1f, %.1f meV/f.u."
                  % ((D,) + vals))
    else:
        for label, D in (("D_mp", D_mp), ("D_pt", D_pt)):
            vals = tuple(grain_energy(k, D, gamma) for k in "mpt")
            print("at %s: G_m, G_p, G_t = %.1f, %.1f, %.1f meV/f.u."
                  % ((label,) + vals))
        at_mp = [grain_energy(k, D_mp, gamma) for k in "mpt"]
        at_pt = [grain_energy(k, D_pt, gamma) for k in "mpt"]
        assert at_mp[2] < at_mp[1] and at_pt[0] < at_pt[1]
    at_mt = tuple(grain_energy(k, D_mt, gamma) for k in "mpt")
    print("at D_mt: G_m, G_p, G_t = %.1f, %.1f, %.1f meV/f.u." % at_mt)

# critical surface energy of p: window just below it, none just above
gamma_c = gamma_m - (gamma_m - gamma_t) * (gv[1] - gv[0]) / (gv[2] - gv[0])
assert np.any(lead(sizes, surface(gamma_c - 0.005)) > 0)
assert not np.any(lead(sizes, surface(gamma_c + 0.005)) > 0)
print("--- critical gamma_p = %.3f J/m^2" % gamma_c)

# broken order of surface energies
assert not np.any(lead(sizes, surface(1.6)) > 0)
small = np.geomspace(1e-3, 5.0, 2000)    # mathematical limit of the model
assert np.all(lead(small, surface(0.8)) > 0)

# random ordered triples: largest lead by linear programming in x = 1/D
rng = np.random.default_rng(7)
trials, with_window = 300, 0
for _ in range(trials):
    gr = np.cumsum(rng.uniform(0.1, 1.0, 3))
    sr = np.cumsum(rng.uniform(0.1, 1.0, 3))[::-1]
    rows = [[-(sr[0] - sr[1]), 1.0], [-(sr[2] - sr[1]), 1.0]]
    limits = [gr[0] - gr[1], gr[2] - gr[1]]
    answer = linprog([0.0, -1.0], A_ub=rows, b_ub=limits,
                     bounds=[(0, None), (None, None)], method="highs")
    assert answer.status == 0
    top = -answer.fun
    D_mp, D_pt, D_mt = crossovers(gr, sr)
    assert (top > 0) == (D_pt < D_mp) == (D_mt < D_mp) == (D_pt < D_mt)
    assert abs(top - delta_formula(gr, sr)) < 1e-6
    with_window += int(top > 0)
assert 0 < with_window < trials
print("random ordered triples tested = %d" % trials)
print("of these with a polar window = %d" % with_window)
print("verified")
```

Printed output:

```
volume per formula unit = 0.035 nm^3
bulk energy g_m = 0.0 meV/f.u.
bulk energy g_p = 40.0 meV/f.u.
bulk energy g_t = 120.0 meV/f.u.
gamma_m = 1.50 J/m^2, gamma_t = 0.90 J/m^2
1 J/m^2 = 6241.5 meV/nm^2
--- case A: gamma_p = 1.25 J/m^2
s_m, s_p, s_t = 1966.1, 1638.4, 1179.6 meV nm
D_mp = 8.19 nm
D_mt = 6.55 nm
D_pt = 5.73 nm
delta = 10.00 meV/f.u.
1/D_pt - 1/D_mp = 0.0523 1/nm
polar phase lowest at some scanned size: True
window width D_mp - D_pt = 2.46 nm
D = 12.0 nm: G_m, G_p, G_t = 163.8, 176.5, 218.3 meV/f.u.
D = 7.0 nm: G_m, G_p, G_t = 280.9, 274.1, 288.5 meV/f.u.
D = 4.0 nm: G_m, G_p, G_t = 491.5, 449.6, 414.9 meV/f.u.
at D_mt: G_m, G_p, G_t = 300.0, 290.0, 300.0 meV/f.u.
--- case B: gamma_p = 1.35 J/m^2
s_m, s_p, s_t = 1966.1, 1769.5, 1179.6 meV nm
D_mp = 4.92 nm
D_mt = 6.55 nm
D_pt = 7.37 nm
delta = -10.00 meV/f.u.
1/D_pt - 1/D_mp = -0.0678 1/nm
polar phase lowest at some scanned size: False
at D_mp: G_m, G_p, G_t = 400.0, 400.0, 360.0 meV/f.u.
at D_pt: G_m, G_p, G_t = 266.7, 280.0, 280.0 meV/f.u.
at D_mt: G_m, G_p, G_t = 300.0, 310.0, 300.0 meV/f.u.
--- critical gamma_p = 1.300 J/m^2
random ordered triples tested = 300
of these with a polar window = 148
verified
```
